# Reflectionless Coherent fcc (111) Twins in a Nearest-Neighbour s-Band Model: a program that tests the result

```python
"""Coherent fcc (111) twin boundary in a nearest-neighbour s-band model.
Result under test: at fixed in-plane wavevector k the interlayer hopping is
t*f(k) below the twin plane and t*conj(f(k)) above it, f = w*exp(i*theta).
The phases can be gauged away, so every open channel has transmission 1.
Symbols: a lattice constant, b neighbour distance, d layer spacing (nm);
t hopping (eV); phi phase advance per layer in the gauged, uniform chain;
steps = +1/-1 stacking displacement from each layer to the next."""
import numpy as np
from scipy.constants import hbar, e, h, k as k_boltz

a, t = 0.36, -0.7
b, d = a / np.sqrt(2), a / np.sqrt(3)
cell = b * np.array([[1, 0], [0.5, np.sqrt(3) / 2]])
delta = cell.sum(axis=0) / 3
area = b * b * np.sqrt(3) / 2
decay = 0.05                       # nm, decay length of longer hoppings
NEAR, SECOND, THIRD = 1.05 * b, 1.05 * a, 1.25 * a
e_p, v_sp, v_pps, v_ppp = 6.0, 1.0, 1.5, -0.1   # eV, rough s-p model
rng6 = np.arange(-4, 5)
lattice = np.array([i * cell[0] + j * cell[1] for i in rng6 for j in rng6])


def s_hopping(cutoff):
    def hop(r):
        dist = np.linalg.norm(r, axis=1)
        value = t * np.exp(-(dist - b) / decay)
        value = value * (dist > 1e-9) * (dist < cutoff)
        return value[:, None, None]
    return hop


def sp_hopping(r):
    dist = np.linalg.norm(r, axis=1)
    u = r / np.maximum(dist, 1e-12)[:, None]
    m = np.zeros((len(r), 4, 4))
    m[:, 0, 0] = t
    m[:, 0, 1:] = v_sp * u
    m[:, 1:, 0] = -v_sp * u
    m[:, 1:, 1:] = (v_pps - v_ppp) * u[:, :, None] * u[:, None, :]
    m[:, 1:, 1:] += v_ppp * np.eye(3)
    m *= ((dist > 1e-9) & (dist < NEAR))[:, None, None]
    m[dist < 1e-9] = np.diag([0, e_p, e_p, e_p])
    return m


def stack_hamiltonian(k, steps, hop):
    """Layer Hamiltonian at each k, summed over actual atomic pairs."""
    pos = np.concatenate([[0], np.cumsum(steps)])
    n, m = len(pos), hop(np.zeros((1, 3))).shape[1]
    ham = np.zeros((len(k), n * m, n * m), complex)
    for i in range(n):
        for j in range(max(0, i - 2), min(n, i + 3)):
            flat = lattice + (pos[j] - pos[i]) * delta
            r = np.column_stack([flat, np.full(len(flat), (j - i) * d)])
            mats = hop(r)
            keep = np.abs(mats).sum(axis=(1, 2)) > 0
            phase = np.exp(1j * k @ r[keep, :2].T)
            ham[:, i*m:(i+1)*m, j*m:(j+1)*m] = np.tensordot(
                phase, mats[keep], axes=(1, 0))
    return ham


def dag(x):
    return x.conj().swapaxes(-1, -2)


def surface_green(energy, onsite, inward):
    """Surface Green function of a semi-infinite lead by decimation."""
    eye = np.eye(onsite.shape[-1]) * (energy + 1e-7j)
    surf, bulk = onsite.copy(), onsite.copy()
    alpha, beta = inward.copy(), dag(inward)
    for _ in range(60):
        g = np.linalg.inv(eye - bulk)
        ag, bg = alpha @ g, beta @ g
        surf = surf + ag @ beta
        bulk = bulk + ag @ beta + bg @ alpha
        alpha, beta = ag @ alpha, bg @ beta
        if max(np.abs(alpha).max(), np.abs(beta).max()) < 1e-14:
            break
    return np.linalg.inv(eye - surf)


def transmission(k, energy, steps, hop):
    """Total transmission per k; the two outer layers on each side are leads."""
    ham = stack_hamiltonian(k, steps, hop)
    c = 2 * hop(np.zeros((1, 3))).shape[1]
    left = stack_hamiltonian(k, [steps[0]] * 3, hop)
    right = stack_hamiltonian(k, [steps[-1]] * 3, hop)
    g_l = surface_green(energy, left[:, :c, :c], dag(left[:, :c, c:]))
    g_r = surface_green(energy, right[:, :c, :c], right[:, :c, c:])
    v_l, v_r = ham[:, c:-c, :c], ham[:, c:-c, -c:]
    sig_l, sig_r = v_l @ g_l @ dag(v_l), v_r @ g_r @ dag(v_r)
    mid = ham[:, c:-c, c:-c]
    eye = np.eye(mid.shape[-1]) * (energy + 1e-7j)
    g = np.linalg.inv(eye - mid - sig_l - sig_r)
    gam_l, gam_r = 1j * (sig_l - dag(sig_l)), 1j * (sig_r - dag(sig_r))
    return np.einsum('kij,kji->k', gam_l @ g, gam_r @ dag(g)).real


def fermi_energy(hop, n=30):
    """Energy that holds one electron per atom (two spins) in bulk fcc.
    The default mesh gives it to about 0.01 eV."""
    idx = np.array([(i, j, l) for i in range(-3, 4) for j in range(-3, 4)
                    for l in range(-3, 4)])
    prim = np.zeros((3, 3))
    prim[:2, :2] = cell
    prim[2] = [delta[0], delta[1], d]
    mats = hop(idx @ prim)
    keep = np.abs(mats).sum(axis=(1, 2)) > 0
    q = 2 * np.pi * (np.arange(n) + 0.5) / n
    grid = np.array(np.meshgrid(q, q, q)).reshape(3, -1).T
    ham = np.tensordot(np.exp(1j * grid @ idx[keep].T), mats[keep], axes=(1, 0))
    levels = np.sort(np.linalg.eigvalsh(ham).ravel())
    half = len(grid) // 2
    return levels[half - 1:half + 1].mean()


def structure_factor(k):
    vecs = np.array([delta, delta - cell[0], delta - cell[1]])
    return np.exp(1j * k @ vecs.T).sum(axis=-1)


near, second, third = s_hopping(NEAR), s_hopping(SECOND), s_hopping(THIRD)
twin = [1, 1, 1, 1, -1, -1, -1]
perfect = [1] * 7


# Real-space clusters: periodic in plane, open along the normal.
def cluster(steps, cutoff, n=6):
    pos = np.concatenate([[0], np.cumsum(steps)])
    sites = np.array([(i + p / 3, j + p / 3, z) for z, p in enumerate(pos)
                      for i in range(n) for j in range(n)])
    diff = sites[:, None] - sites[None]
    diff[..., :2] -= n * np.round(diff[..., :2] / n)
    flat = diff[..., :2] @ cell
    dist = np.sqrt((flat**2).sum(axis=-1) + (diff[..., 2] * d)**2)
    bond = (dist > 1e-9) & (dist < cutoff)
    ham = np.where(bond, t * np.exp(-(dist - b) / decay), 0)
    inner = (sites[:, 2] > 0) & (sites[:, 2] < len(steps))
    return np.linalg.eigvalsh(ham), bond.sum(axis=1)[inner]


small_twin = [1, 1, 1, -1, -1, -1]
lev_fcc, _ = cluster([1] * 6, NEAR)
lev_twin, coordination = cluster(small_twin, NEAR)
assert np.all(coordination == 12)
spec_near = np.abs(lev_fcc - lev_twin).max()
spec_third = np.abs(cluster([1] * 6, THIRD)[0]
                    - cluster(small_twin, THIRD)[0]).max()
assert spec_near < 1e-10 and spec_third > 1e-3

# One oblique channel at the Fermi energy.
e_f = fermi_energy(near)
x_pt = np.array([2.5, 0.2])
k_pt = np.linalg.solve(cell, x_pt)
ham = stack_hamiltonian(k_pt[None], twin, near)[0]
f = structure_factor(k_pt)
w, theta = abs(f), np.angle(f)
eps = ham[4, 4].real
assert abs(ham[3, 4] - t * f) < 1e-12
assert abs(ham[4, 5] - t * np.conj(f)) < 1e-12
assert abs(eps - t * (w**2 - 3)) < 1e-12
cos_phi = (e_f - eps) / (2 * t * w)
assert abs(cos_phi) < 1
phi = np.arccos(cos_phi)
layers = np.arange(-4, 4)
wave = np.exp(1j * (phi * layers + theta * np.abs(layers)))
residual = np.abs((ham @ wave - e_f * wave)[1:-1]).max()
assert residual < 1e-12


def reflection(shift):
    """Mode matching with Bloch factors found as polynomial roots."""
    h_l, h_r = ham[3, 4], ham[4, 5]

    def modes(hop):
        roots = np.roots([hop, -(e_f - eps), np.conj(hop)])
        return sorted(roots, key=lambda z: (hop * z).imag)
    forward, backward = modes(h_l)
    out = modes(h_r)[0]
    g = e_f - eps - shift - h_r * out
    back = np.conj(h_l)
    return abs((back / forward - g) / (g - back / backward))**2


shift = 0.1
r_clean, r_shift = reflection(0.0), reflection(shift)
r_formula = shift**2 / (shift**2 + (2 * t * w * np.sin(phi))**2)
assert r_clean < 1e-24 and abs(r_shift - r_formula) < 1e-12


# Velocities from the explicit band of each half-crystal.
def velocity(sign, kz):
    vecs = np.vstack([np.column_stack([lattice + sign * z * delta,
                     np.full(len(lattice), z * d)]) for z in (-1, 0, 1)])
    dist = np.linalg.norm(vecs, axis=1)
    vecs = vecs[(dist > 1e-9) & (dist < NEAR)]
    assert len(vecs) == 12
    phase = vecs @ np.array([k_pt[0], k_pt[1], kz])
    return -t * (vecs * np.sin(phase)[:, None]).sum(axis=0) * 1e-9 * e / hbar


kz_l, kz_r = (phi - theta) / d, (phi + theta) / d
vel_l, vel_r = velocity(1, kz_l), velocity(-1, kz_r)
vz_formula = -2 * t * w * d * np.sin(phi) * 1e-9 * e / hbar
assert abs(vel_l[2] - vz_formula) < 1e-6 * vz_formula
assert abs(vel_r[2] - vz_formula) < 1e-6 * vz_formula
dk = 1e-4
grad = np.array([np.angle(structure_factor(k_pt + dk * u)
                 / structure_factor(k_pt - dk * u)) / (2 * dk)
                 for u in np.eye(2)])
jump = vel_r[:2] - vel_l[:2]
assert np.abs(jump + 2 * vz_formula / d * grad).max() < 1e-5 * vz_formula
assert np.linalg.norm(jump) > 1e-3 * vz_formula
tilt = [np.degrees(np.arctan2(np.linalg.norm(v[:2]), v[2]))
        for v in (vel_l, vel_r)]

# Whole two-dimensional zone, several energies, random stacking.
n_k = 24
q1 = 2 * np.pi * (np.arange(n_k) + 0.37) / n_k
q2 = 2 * np.pi * (np.arange(n_k) + 0.21) / n_k
x_grid = np.array(np.meshgrid(q1, q2)).reshape(2, -1).T
k_grid = np.linalg.solve(cell, x_grid.T).T
w_grid = np.abs(structure_factor(k_grid))
kt = k_boltz * 300 / e
worst = 0.0
for energy in (e_f, e_f - 5 * kt, e_f + 5 * kt, -4.0):
    trans = transmission(k_grid, energy, twin, near)
    reach = 4 - energy / abs(t)
    is_open = ((w_grid - 1)**2 < reach) & (reach < (w_grid + 1)**2)
    cosine = (energy - t * (w_grid**2 - 3)) / (2 * t * w_grid)
    well_open = is_open & (np.abs(cosine) < 0.995)
    worst = max(worst, np.abs(trans[well_open] - 1).max())
    assert abs(trans.sum() - is_open.sum()) < 0.05
    if energy == e_f:
        open_f, cos_f = is_open, cosine
assert worst < 1e-4            # limited by the small imaginary energy
random_mid = np.random.default_rng(5).choice([-1, 1], 12)
random_steps = [1, 1, 1] + list(random_mid) + [-1, -1, -1]
t_random = transmission(k_grid, e_f, random_steps, near)
well_open = open_f & (np.abs(cos_f) < 0.995)
worst_random = np.abs(t_random[well_open] - 1).max()
assert worst_random < 1e-4
k_corner = np.linalg.solve(cell, [2 * np.pi / 3, -2 * np.pi / 3])
f_corner = abs(structure_factor(k_corner))
assert f_corner < 1e-12


# Rough sizes of neglected effects: on this coarse zone grid the mean
# reflections, and the twin resistances and added resistivities derived
# from them, are good only to about a factor of two.
def mean_reflection(hop):
    level = fermi_energy(hop)
    clean = transmission(k_grid, level, perfect, hop)
    bound = transmission(k_grid, level, twin, hop)
    assert np.all(bound < clean + 1e-3)
    return level, clean.mean(), 1 - bound.sum() / clean.sum()


_, _, r_second = mean_reflection(second)
ef_third, m_third, r_third = mean_reflection(third)
ef_sp, m_sp, r_sp = mean_reflection(sp_hopping)
assert abs(r_second) < 1e-6
assert r_third > 1e-5 and r_sp > 1e-5
speed2 = (2 * t * w_grid[open_f])**2 * (1 - cos_f[open_f]**2)
r_site = np.mean(shift**2 / (shift**2 + speed2))


def loop_phase(steps):
    m = stack_hamiltonian(k_pt[None], steps, third)[0]
    return np.degrees(np.angle(m[3, 4] * m[4, 5] * m[5, 3] / t**3))


loop_fcc, loop_twin = loop_phase(perfect), loop_phase(twin)
assert abs(loop_twin) < 1e-8 and abs(loop_fcc) > 1


def ballistic(channels):           # ohm cm^2
    return 1e4 * area * 1e-18 / (2 * e**2 / h * channels)


def twin_resistance(channels, refl):
    return ballistic(channels) * refl / (1 - refl)


spacing_cm = 50e-7
res_third = twin_resistance(m_third, r_third)
res_sp = twin_resistance(m_sp, r_sp)

print(f"lattice constant a = {a:.3f} nm; hopping t = {t:.2f} eV")
print(f"neighbour distance b = {b:.4f} nm; layer spacing d = {d:.4f} nm")
print(f"Fermi energy, s model = {e_f:.3f} eV (site energy = 0)")
print(f"neighbours of every inner atom, twin cluster = {coordination.min()}")
print(f"cluster level difference fcc/twin, nearest = {spec_near:.1e} eV")
print(f"same, hopping to third shell = {spec_third:.4f} eV")
print(f"channel: k.a1 = {x_pt[0]:.2f} rad, k.a2 = {x_pt[1]:.2f} rad")
print(f"w = {w:.4f}; theta = {theta:.4f} rad = {np.degrees(theta):.2f} deg")
print(f"layer energy eps = {eps:.4f} eV; t*w = {t*w:.4f} eV")
print(f"cos(phi) = {cos_phi:.4f}; phi = {phi:.4f} rad")
print(f"scattering-state residual = {residual:.1e} eV")
print(f"k_z below = {kz_l:.3f} 1/nm; above = {kz_r:.3f} 1/nm")
print(f"v_z below = {vel_l[2]/1e3:.1f} km/s; above = {vel_r[2]/1e3:.1f} km/s")
print(f"v_x, v_y below = {vel_l[0]/1e3:.1f}, {vel_l[1]/1e3:.1f} km/s")
print(f"v_x, v_y above = {vel_r[0]/1e3:.1f}, {vel_r[1]/1e3:.1f} km/s")
print(f"grad theta = {grad[0]:.5f}, {grad[1]:.5f} nm")
print(f"velocity tilt from normal: {tilt[0]:.2f} deg, then {tilt[1]:.2f} deg")
print(f"reflection by mode matching = {r_clean:.1e}")
print(f"reflection with {shift:.2f} eV twin-site shift = {r_shift:.5f}")
print(f"zone grid = {n_k} x {n_k} (mean reflections only rough); open at Fermi energy = {open_f.sum()}")
print(f"largest |T-1|, twin, four energies = {worst:.1e}")
print(f"largest |T-1|, random stacking = {worst_random:.1e}")
print(f"|f| at the zone corner K = {f_corner:.1e}")
print(f"thermal energy at 300 K = {kt*1e3:.2f} meV")
print(f"open fraction = {open_f.mean():.4f}; cell area = {area:.5f} nm^2")
print(f"ballistic resistance, s = {ballistic(open_f.mean()):.3e} ohm cm^2")
print(f"mean reflection, {shift:.2f} eV site shift = {r_site:.5f}")
print(f"hopping decay length = {decay:.3f} nm")
for name, r in (("b", b), ("a", a), ("2d", 2*d), ("a*sqrt(3/2)", a*1.5**0.5)):
    print(f"hopping at r = {name} = {r:.4f} nm: {t*np.exp(-(r-b)/decay):.4f} eV")
print(f"mean reflection, to second shell = {r_second:.1e}")
print(f"mean reflection, to third shell = {r_third:.6f}")
print(f"Fermi energy, third-shell model = {ef_third:.3f} eV")
print(f"layer-loop phase: fcc {loop_fcc:.2f} deg, twin {abs(loop_twin):.2f} deg")
print(f"s-p model: e_p = {e_p:.1f}, sp = {v_sp:.1f} eV")
print(f"s-p model: pp-sigma = {v_pps:.1f}, pp-pi = {v_ppp:.1f} eV")
print(f"s-p Fermi energy = {ef_sp:.3f} eV; channels per k = {m_sp:.4f}")
print(f"mean reflection, s-p model = {r_sp:.5f}")
print(f"twin resistance, third shell = {res_third:.2e} ohm cm^2")
print(f"twin resistance, s-p model = {res_sp:.2e} ohm cm^2")
print(f"twin spacing = {spacing_cm*1e7:.0f} nm")
print(f"added resistivity, third shell = {res_third/spacing_cm*1e6:.5f} uohm cm")
print(f"added resistivity, s-p model = {res_sp/spacing_cm*1e6:.4f} uohm cm")
print("done: every assertion held")
```

Printed output:

```
lattice constant a = 0.360 nm; hopping t = -0.70 eV
neighbour distance b = 0.2546 nm; layer spacing d = 0.2078 nm
Fermi energy, s model = 0.639 eV (site energy = 0)
neighbours of every inner atom, twin cluster = 12
cluster level difference fcc/twin, nearest = 1.3e-14 eV
same, hopping to third shell = 0.0279 eV
channel: k.a1 = 2.50 rad, k.a2 = 0.20 rad
w = 1.4231; theta = 0.3055 rad = 17.50 deg
layer energy eps = 0.6823 eV; t*w = -0.9962 eV
cos(phi) = 0.0218; phi = 1.5490 rad
scattering-state residual = 4.0e-16 eV
k_z below = 5.983 1/nm; above = 8.922 1/nm
v_z below = 629.0 km/s; above = 629.0 km/s
v_x, v_y below = 901.7, -470.8 km/s
v_x, v_y above = 275.5, -50.0 km/s
grad theta = 0.10346, -0.06952 nm
velocity tilt from normal: 58.27 deg, then 23.99 deg
reflection by mode matching = 3.1e-33
reflection with 0.10 eV twin-site shift = 0.00251
zone grid = 24 x 24 (mean reflections only rough); open at Fermi energy = 469
largest |T-1|, twin, four energies = 7.4e-06
largest |T-1|, random stacking = 2.8e-05
|f| at the zone corner K = 0.0e+00
thermal energy at 300 K = 25.85 meV
open fraction = 0.8142; cell area = 0.05612 nm^2
ballistic resistance, s = 8.895e-12 ohm cm^2
mean reflection, 0.10 eV site shift = 0.00996
hopping decay length = 0.050 nm
hopping at r = b = 0.2546 nm: -0.7000 eV
hopping at r = a = 0.3600 nm: -0.0850 eV
hopping at r = 2d = 0.4157 nm: -0.0279 eV
hopping at r = a*sqrt(3/2) = 0.4409 nm: -0.0168 eV
mean reflection, to second shell = 0.0e+00
mean reflection, to third shell = 0.002810
Fermi energy, third-shell model = 0.816 eV
layer-loop phase: fcc 41.33 deg, twin 0.00 deg
s-p model: e_p = 6.0, sp = 1.0 eV
s-p model: pp-sigma = 1.5, pp-pi = -0.1 eV
s-p Fermi energy = -1.801 eV; channels per k = 0.8142
mean reflection, s-p model = 0.00069
twin resistance, third shell = 2.48e-14 ohm cm^2
twin resistance, s-p model = 6.15e-15 ohm cm^2
twin spacing = 50 nm
added resistivity, third shell = 0.00496 uohm cm
added resistivity, s-p model = 0.0012 uohm cm
done: every assertion held
```
